# Escape Barrier of a Morse Bond under Constant Force: a numerical check

```python
"""Escape barrier of a Morse bond pulled by a constant force.

Potential: V(x) = D*(1-exp(-a*x))**2 - F*x, with x the bond stretch.
Critical force Fc = a*D/2, reduced force f = F/Fc, s = sqrt(1-f).
Result under test: B = D*(s-(1-s**2)*artanh(s)), which tends to
(2*D/3)*(1-f)**1.5 as f approaches 1.
Energies are in eV, lengths in angstrom, forces in eV/angstrom.
The material parameters are rough round values, not measured data.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

depth = 1.6
inverse_range = 1.5
charge = 1.5
permittivity = 2.7
applied_field = 5.0
temperature = 378.0
mass_si, mass_o = 28.085, 15.999
MV_CM_TO_V_ANGSTROM = 1e8 * const.angstrom

critical_force = inverse_range * depth / 2
local_factor = (permittivity + 2) / 3
force_per_field = charge * local_factor * MV_CM_TO_V_ANGSTROM
working_force = force_per_field * applied_field
working_f = working_force / critical_force
critical_field = critical_force / force_per_field
kT = const.k * temperature / const.e
reduced_mass = mass_si * mass_o / (mass_si + mass_o) * const.atomic_mass


def morse(x):
    return depth * (1 - np.exp(-inverse_range * x))**2


def loaded(force):
    return lambda x: morse(x) - force * x


def search_escape(potential):
    """Find the first minimum and the next maximum by direct search."""
    x = np.linspace(-0.6, 9.0, 60001)
    v = potential(x)
    low = np.where((v[1:-1] < v[:-2]) & (v[1:-1] <= v[2:]))[0] + 1
    if len(low) == 0:
        return None
    high = np.where((v[1:-1] > v[:-2]) & (v[1:-1] >= v[2:]))[0] + 1
    high = high[high > low[0]]
    if len(high) == 0:
        return None
    i, j = low[0], high[0]
    options = {"xatol": 1e-12}
    bottom = minimize_scalar(potential, bounds=(x[i-1], x[i+1]),
                             method="bounded", options=options)
    top = minimize_scalar(lambda y: -potential(y),
                          bounds=(x[j-1], x[j+1]),
                          method="bounded", options=options)
    return -top.fun - bottom.fun, bottom.x, top.x


def exact_barrier(f):
    s = np.sqrt(1 - f)
    return depth * (s - (1 - s*s) * np.arctanh(s))


def leading_barrier(f):
    return 2 * depth / 3 * (1 - f)**1.5


def quantum(curvature):
    """Vibrational quantum in eV for a curvature in eV/angstrom^2."""
    stiffness = abs(curvature) * const.e / const.angstrom**2
    return const.hbar * np.sqrt(stiffness / reduced_mass) / const.e


# Largest restoring force, found from the slope of the Morse potential.
grid = np.linspace(0, 3, 30001)
assert abs(np.gradient(morse(grid), grid).max() - critical_force) < 1e-5

# Closed form against direct search over the whole range of force.
for f in (0.01, 0.1, 0.3, 0.5, 0.7, 0.9, 0.99, 0.999):
    found, x_min, x_max = search_escape(loaded(f * critical_force))
    assert abs(found / exact_barrier(f) - 1) < 1e-8
    length = 2 / inverse_range * np.arctanh(np.sqrt(1 - f))
    assert abs(x_max - x_min - length) < 1e-5
    assert leading_barrier(f) < found < 1.5 * leading_barrier(f)
assert search_escape(loaded(1.01 * critical_force)) is None

# Exponent and prefactor extracted from searched barriers only.
near = search_escape(loaded(0.99 * critical_force))[0]
nearer = search_escape(loaded(0.999 * critical_force))[0]
exponent = np.log10(near / nearer)
scaled_near = near / depth / 0.01**1.5
scaled_nearer = nearer / depth / 0.001**1.5
prefactor = (10 * scaled_nearer - scaled_near) / 9
assert abs(exponent - 1.5) < 2e-3
assert abs(prefactor - 2 / 3) < 1e-5

# Series coefficients from symbolic expansion.
z = sp.symbols("z")
series = sp.series(z - (1-z**2)*sp.atanh(z), z, 0, 10).removeO()
for k in range(1, 5):
    expected = sp.Rational(2, (2*k - 1)*(2*k + 1))
    assert sp.simplify(series.coeff(z, 2*k + 1) - expected) == 0

# Weak-force law, including the coefficient of its first correction.
weak_f = 0.01
weak_law = 1 - weak_f / 2 * (1 + np.log(4 / weak_f))
weak_found = search_escape(loaded(weak_f * critical_force))[0] / depth
assert abs((weak_found - weak_law) / weak_f**2 - 1 / 8) < 0.01


def analyse(f):
    force = f * critical_force
    potential = loaded(force)
    barrier, x_min, x_max = search_escape(potential)
    step = 1e-4
    slope = (search_escape(loaded(force + step))[0]
             - search_escape(loaded(force - step))[0]) / (2 * step)
    assert abs(slope + x_max - x_min) < 1e-5
    s = np.sqrt(1 - f)
    scale = inverse_range**2 * depth
    curvatures = (scale * s * (1 + s), -scale * s * (1 - s))
    h = 1e-3
    for place, formula in zip((x_min, x_max), curvatures):
        numeric = (potential(place + h) - 2 * potential(place)
                   + potential(place - h)) / h**2
        assert abs(numeric - formula) < 1e-4
    well_quantum, top_quantum = map(quantum, curvatures)
    # Thermal average of transmission through an inverted parabola.
    c = 2 * np.pi * kT / top_quantum

    def transmitted(y):
        return np.exp(-y) / (1 + np.exp(-c * y))
    tunnelling = (quad(transmitted, -5, 0, epsabs=1e-11)[0]
                  + quad(transmitted, 0, 40, epsabs=1e-11)[0])
    angle = top_quantum / (2 * kT)
    assert abs(tunnelling - angle / np.sin(angle)) < 1e-7
    return dict(barrier=barrier, x_min=x_min, x_max=x_max,
                length=x_max-x_min, stiffness=curvatures[0],
                well=well_quantum, top=top_quantum,
                tunnelling=tunnelling,
                gamma=(x_max-x_min)*force_per_field/kT)


work = analyse(working_f)
high_f = 0.7
high = analyse(high_f)


def population_ratio(thermal_energy):
    """Exact classical well population over its harmonic estimate."""
    potential = loaded(working_force)
    base = potential(work["x_min"])
    x = np.linspace(-0.8, work["x_max"], 100001)
    weight = np.exp(-(potential(x) - base) / thermal_energy)
    area = np.sum((weight[1:] + weight[:-1]) * np.diff(x)) / 2
    return area / np.sqrt(2*np.pi*thermal_energy/work["stiffness"])


population = population_ratio(kT)
cold_population = population_ratio(kT / 10)
assert abs(population - 1) < 0.1
assert abs(cold_population - 1) < 0.15 * abs(population - 1)
attempt = work["well"] * const.e / const.h
escape_time = np.exp(work["barrier"] / kT) / attempt

# A network spring, relaxed at the loaded minimum, resists opening.
x = np.linspace(work["x_min"] + 0.05, 9, 100001)
restoring = (2 * inverse_range * depth * np.exp(-inverse_range*x)
             * (1 - np.exp(-inverse_range*x)))
spring_limit = np.max((working_force-restoring)/(x-work["x_min"]))


def with_spring(stiffness):
    return search_escape(lambda y: loaded(working_force)(y)
                         + stiffness * (y-work["x_min"])**2 / 2)


assert with_spring(0.98 * spring_limit) is not None
assert with_spring(1.02 * spring_limit) is None
spring_barrier = with_spring(spring_limit / 2)[0]
bond_stiffness = 2 * inverse_range**2 * depth

# Other changes of the working barrier.
decay_length = 2.0
decay_barrier = search_escape(
    lambda y: morse(y) - working_force * decay_length
    * (1 - np.exp(-y / decay_length)))[0]
tilt = 30.0
tilt_barrier = search_escape(
    loaded(working_force * np.cos(np.radians(tilt))))[0]
boost_barrier = search_escape(loaded(1.2 * working_force))[0]
assert decay_barrier > work["barrier"]
assert tilt_barrier > work["barrier"] > boost_barrier

# Electron tunnelling exponent for a uniform triangular barrier.
electron_barrier, mass_ratio = 3.0, 0.5
electron_mass = mass_ratio * const.m_e


def electron_exponent(field):
    electric = field * 1e8
    width = electron_barrier / electric
    energy = electron_barrier * const.e
    # The integrand is dimensionless so that the tolerances have meaning.
    shape = quad(lambda t: np.sqrt(1 - t), 0, 1,
                 epsabs=1e-11, epsrel=1e-11)[0]
    momentum = np.sqrt(2 * electron_mass * energy)
    action = 2 * width * momentum * shape / const.hbar
    formula = (4 * np.sqrt(2 * electron_mass) * energy**1.5
               / (3 * const.hbar * const.e * electric))
    assert abs(action / formula - 1) < 1e-7
    return action


high_field = high_f * critical_field
exponent_work = electron_exponent(applied_field)
exponent_high = electron_exponent(high_field)

# Compare accuracy of the leading law with the thermal requirement.
one_percent_f = brentq(
    lambda f: exact_barrier(f)/leading_barrier(f)-1.01, 0.5, 0.999)
five_kT_f = brentq(lambda f: exact_barrier(f)-5*kT, 0.1, 0.999)
assert exact_barrier(one_percent_f) < kT
five_kT_error = 1 - leading_barrier(five_kT_f) / (5 * kT)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Well depth D", depth, "eV")
show("Inverse range a", inverse_range, "1/angstrom")
show("Effective charge", charge, "e")
show("Relative permittivity", permittivity)
show("Applied field", applied_field, "MV/cm")
show("Temperature", temperature, "K")
show("Thermal energy kT", kT, "eV")
show("Lorentz local-field factor", local_factor)
show("Critical force", critical_force, "eV/angstrom")
show("Critical applied field", critical_field, "MV/cm")
show("Working force", working_force, "eV/angstrom")
show("Working reduced force f", working_f)
show("Working s", np.sqrt(1 - working_f))
show("Fitted near-critical exponent", exponent, digits=5)
show("Extrapolated prefactor B/D", prefactor, digits=6)
for name, f, data in (("Working", working_f, work),
                      ("High-force", high_f, high)):
    show(name + " exact barrier", data["barrier"], "eV")
    show(name + " leading-law barrier", leading_barrier(f), "eV")
    show(name + " barrier/kT", data["barrier"] / kT)
    show(name + " activation length", data["length"], "angstrom")
    show(name + " field acceleration", data["gamma"], "cm/MV")
    show(name + " zero-point energy", data["well"] / 2, "eV", 3)
    show(name + " atom tunnelling factor", data["tunnelling"])
show("High-force reduced force f", high_f)
show("High-force applied field", high_field, "MV/cm")
show("Working attempt frequency", attempt, "1/s", 3)
show("Working harmonic escape time", escape_time, "s", 3)
show("Well population/harmonic value", population)
show("f where leading law is 1% low", one_percent_f)
show("Barrier/kT at that f", exact_barrier(one_percent_f)/kT, "", 3)
show("f where barrier is 5 kT", five_kT_f)
show("Leading-law shortfall there", 100*five_kT_error, "%", 3)
show("Unloaded bond stiffness", bond_stiffness, "eV/angstrom^2")
show("Largest spring allowing escape", spring_limit,
     "eV/angstrom^2", 3)
show("Barrier with half that spring", spring_barrier, "eV")
show("Charge decay length", decay_length, "angstrom")
show("Barrier with decaying charge", decay_barrier, "eV")
show("Bond tilt", tilt, "degree")
show("Barrier with tilted bond", tilt_barrier, "eV")
show("Barrier with 20% higher field", boost_barrier, "eV")
show("Electron barrier height", electron_barrier, "eV")
show("Electron mass ratio", mass_ratio)
show("Electron exponent, working field", exponent_work, "", 3)
show("Electron exponent, high field", exponent_high, "", 3)
print("success")
```

Printed output:

```
Well depth D: 1.6 eV
Inverse range a: 1.5 1/angstrom
Effective charge: 1.5 e
Relative permittivity: 2.7
Applied field: 5 MV/cm
Temperature: 378 K
Thermal energy kT: 0.03257 eV
Lorentz local-field factor: 1.567
Critical force: 1.2 eV/angstrom
Critical applied field: 51.06 MV/cm
Working force: 0.1175 eV/angstrom
Working reduced force f: 0.09792
Working s: 0.9498
Fitted near-critical exponent: 1.5008
Extrapolated prefactor B/D: 0.666666
Working exact barrier: 1.233 eV
Working leading-law barrier: 0.9139 eV
Working barrier/kT: 37.85
Working activation length: 2.439 angstrom
Working field acceleration: 1.76 cm/MV
Working zero-point energy: 0.0261 eV
Working atom tunnelling factor: 1.003
High-force exact barrier: 0.1874 eV
High-force leading-law barrier: 0.1753 eV
High-force barrier/kT: 5.754
High-force activation length: 0.8202 angstrom
High-force field acceleration: 0.5917 cm/MV
High-force zero-point energy: 0.0177 eV
High-force atom tunnelling factor: 1.015
High-force reduced force f: 0.7
High-force applied field: 35.74 MV/cm
Working attempt frequency: 1.26e+13 1/s
Working harmonic escape time: 2.18e+03 s
Well population/harmonic value: 1.012
f where leading law is 1% low: 0.9511
Barrier/kT at that f: 0.358
f where barrier is 5 kT: 0.7256
Leading-law shortfall there: 5.88 %
Unloaded bond stiffness: 7.2 eV/angstrom^2
Largest spring allowing escape: 0.0269 eV/angstrom^2
Barrier with half that spring: 1.277 eV
Charge decay length: 2 angstrom
Barrier with decaying charge: 1.391 eV
Bond tilt: 30 degree
Barrier with tilted bond: 1.272 eV
Barrier with 20% higher field: 1.177 eV
Electron barrier height: 3 eV
Electron mass ratio: 0.5
Electron exponent, working field: 50.2
Electron exponent, high field: 7.02
success
```
